# Barrier and Merz Field of a Film-Spanning Cylindrical Reverse Domain: a program that tests the result

```python
"""Barrier and Merz activation field of a cylindrical reverse domain.

Result under test: a cylinder of radius r spanning a ferroelectric film has
    U(r) = 2 pi r d sigma - 2 P E pi r^2 d,
    barrier U* = pi sigma^2 d/(2 P E) at r* = sigma/(2 P E),
    nucleation rate ~ exp(-Ea/E), Ea = pi sigma^2 d/(2 P kB T).
d: film thickness, P: polarization, E: field, sigma: wall energy per area,
T: temperature, eps: relative permittivity. SI units inside the program.
Also tested: finite wall width, rate prefactor, switching time, bulging of
the column, anisotropic walls and incomplete electrode screening.
"""
import numpy as np
from scipy.constants import k as kB, e as qe, epsilon_0 as eps0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0, k0

nm, MVcm = 1e-9, 1e8

# Rough typical values for a ferroelectric HfO2 film
d, P, sigma, E, T, eps = 10*nm, 0.20, 0.040, 1.0*MVcm, 300.0, 30.0
wall_half_width = 0.3*nm      # w in tanh(x/w)
cell = 0.5*nm                 # lattice cell edge
breakdown = 5.0*MVcm
screening_length = 0.05*nm    # per electrode, vacuum equivalent
side, attempt, pulse = 100*nm, 1e13, 1e-6
T_hot = 358.0


def column_energy(r, field, wall, thick):
    return 2*np.pi*r*thick*wall - 2*P*field*np.pi*r**2*thick


def barrier_formula(field, wall, thick):
    return np.pi*wall**2*thick/(2*P*field)


def activation_field(wall, thick, temp):
    return np.pi*wall**2*thick/(2*P*kB*temp)


# --- Barrier by numerical maximization of the energy
r_star = sigma/(2*P*E)
U_star = barrier_formula(E, sigma, d)
search = minimize_scalar(lambda x: -column_energy(x*nm, E, sigma, d)/qe,
                         bounds=(0.01, 5.0), method="bounded",
                         options={"xatol": 1e-9})
assert abs(search.x*nm/r_star - 1) < 1e-5
assert abs(-search.fun*qe/U_star - 1) < 1e-8

# --- Critical droplet of a 2D Landau-Ginzburg model with a diffuse wall
# Energy density: |grad p|^2/2 + (p^2-1)^2/4 - f p, in reduced units
wall_reduced = quad(lambda p: np.sqrt(2*(1 - p*p)**2/4), -1, 1)[0]


def droplet_ratio(f):
    """Barrier of the diffuse droplet divided by the sharp-wall formula."""
    radius, h = wall_reduced/(2*f), 0.05
    n = int((radius + 15)/h)
    r = (np.arange(n) + 0.5)*h
    face = np.arange(n + 1)*h
    p_out = np.min(np.roots([1, 0, -1, -f]).real)
    p = -np.tanh((r - radius)/np.sqrt(2)) + f/2
    lower, upper = face[:-1]/(r*h*h), face[1:]/(r*h*h)

    def residual(p):
        left = np.concatenate(([p[0]], p[:-1]))
        right = np.concatenate((p[1:], [p_out]))
        return upper*(right - p) - lower*(p - left) - (p**3 - p - f)

    for _ in range(40):
        res = residual(p)
        if np.max(np.abs(res)) < 1e-10:
            break
        band = np.zeros((3, n))
        band[0, 1:] = upper[:-1]
        band[1] = -(upper + lower) - (3*p*p - 1)
        band[2, :-1] = lower[1:]
        p = p - solve_banded((1, 1), band, res)
    assert np.max(np.abs(residual(p))) < 1e-9
    assert p[0] > 0.5          # a real droplet, not the uniform state

    def density(q):
        return (q*q - 1)**2/4 - f*q

    jumps = np.diff(np.concatenate((p, [p_out])))
    energy = 2*np.pi*(np.sum(face[1:]*jumps**2)/(2*h)
                      + np.sum(r*(density(p) - density(p_out)))*h)
    return energy/(np.pi*wall_reduced**2/(2*f))


ratio_weak, ratio_double = droplet_ratio(0.04), droplet_ratio(0.08)
assert abs(ratio_weak - 1) < 0.015
assert 3.2 < (ratio_double - 1)/(ratio_weak - 1) < 4.8   # second order
f_example = wall_reduced/(2*np.sqrt(2)*r_star/wall_half_width)
ratio_example = droplet_ratio(f_example)

# --- Rate from the stationary diffusion equation for the radius
# A low wall energy keeps the flux well above rounding error.
wall_test = 0.008
r_unit = wall_test/(2*P*E)


def stationary_flux(field):
    n, x_max = 600, 3.0
    h = x_max/n
    x = np.arange(n + 1)*h
    u = column_energy(x*r_unit, field, wall_test, d)/(kB*T)
    mobility = 1/((x[:-1] + h/2)*h*h)       # diffusion constant ~ 1/r
    step = np.diff(u)/2
    forward, back = mobility*np.exp(-step), mobility*np.exp(step)
    band = np.zeros((3, n - 1))
    band[0, 1:] = back[1:n-1]
    band[1] = -(back[:n-1] + forward[1:])
    band[2, :-1] = forward[1:n-1]
    rhs = np.zeros(n - 1)
    rhs[0] = -forward[0]                    # unit density at r = 0
    density = solve_banded((1, 1), band, rhs)
    return h*forward[-1]*density[-1]        # absorbing outer end


E_lo, E_hi = E/1.02, E/0.98
slope = -(np.log(stationary_flux(E_hi)) - np.log(stationary_flux(E_lo))) \
    / (1/E_hi - 1/E_lo)
Ea_test = activation_field(wall_test, d, T)
excess = (slope - Ea_test)/E
assert abs(excess - 1.5) < 0.03

# --- Half-switching time for many nuclei growing at constant wall speed


def half_time(field):
    rate = np.exp(-Ea_test/field)

    def covered(t):
        extended = quad(lambda s: rate*np.pi*(t - s)**2, 0, t)[0]
        return 1 - np.exp(-extended)
    log_t = brentq(lambda y: covered(np.exp(y)) - 0.5, -3, 12, xtol=1e-12)
    return np.exp(log_t)


time_slope = (np.log(half_time(E_hi)) - np.log(half_time(E_lo))) \
    / (1/E_hi - 1/E_lo)
time_fraction = time_slope/Ea_test
assert abs(time_fraction - 1/3) < 1e-4

# --- Bulging of the critical column, r(z) = r* + delta cos(pi z/d)


def bulge_terms(thick):
    k = np.pi/thick
    surface = sigma*r_star*k**2 - 2*P*E
    charge = 4*P**2*k**2*r_star**2*i0(k*r_star)*k0(k*r_star)/(eps0*eps)
    return surface, charge


def wavy_energy(delta):
    n = 4000
    z = (np.arange(n) + 0.5)*d/n
    k = np.pi/d
    r = r_star + delta*np.cos(k*z)
    tilt = -delta*k*np.sin(k*z)
    return np.mean(2*np.pi*sigma*r*np.sqrt(1 + tilt**2)
                   - 2*P*E*np.pi*r**2)*d


delta = 0.01*nm
curvature = (wavy_energy(delta) + wavy_energy(-delta)
             - 2*wavy_energy(0.0))/delta**2
surface_term, charge_term = bulge_terms(d)
assert abs(curvature/(np.pi*d*surface_term) - 1) < 1e-3
# Potential of the charged wall: sum of line charges around the circle
kr = np.pi*r_star/d
angle_mean = quad(lambda a: k0(2*kr*np.sin(a/2)), 0, np.pi)[0]/np.pi
assert abs(angle_mean/(i0(kr)*k0(kr)) - 1) < 1e-6
d_limit = brentq(lambda x: sum(bulge_terms(x*nm)), 5, 100)*nm
assert surface_term < 0 < surface_term + charge_term
assert d < d_limit and sum(bulge_terms(1.2*d_limit)) < 0

# --- Rectangular column with two wall energies
sigma_1, sigma_2 = sigma, sigma/2


def rectangle_barrier(log_aspect):
    aspect = np.exp(log_aspect)

    def minus_energy(x):
        a, b = x*nm, aspect*x*nm
        return -(2*d*(sigma_1*b + sigma_2*a) - 2*P*E*a*b*d)/qe
    return -minimize_scalar(minus_energy, bounds=(0.001, 30),
                            method="bounded", options={"xatol": 1e-8}).fun


lowest = minimize_scalar(rectangle_barrier, bounds=(-2, 2),
                         method="bounded").fun*qe
U_rectangle = 2*sigma_1*sigma_2*d/(P*E)
assert abs(lowest/U_rectangle - 1) < 1e-5

# --- Incomplete screening: field in the film before nucleation
# Unknowns: film field and displacement/eps0; total voltage is E d.
system = np.array([[d, 2*screening_length], [-eps, 1.0]])
film_field = np.linalg.solve(system, np.array([E*d, -P/eps0]))[0]
formula_field = (E*d + 2*screening_length*P/eps0) \
    / (d + 2*screening_length*eps)
assert abs(film_field/formula_field - 1) < 1e-10
U_floor = barrier_formula(film_field, sigma, d)

# --- Can the column switch a small capacitor within the pulse?
Ea = activation_field(sigma, d, T)
sites = (side/cell)**2
log_trials = np.log(sites*attempt*pulse)
U_allowed = kB*T*log_trials
log10_wait = (U_star/(kB*T) - np.log(sites*attempt))/np.log(10)
E_needed = Ea/log_trials
sigma_needed = sigma*np.sqrt(U_allowed/U_star)
d_needed = d*U_allowed/U_star
r_at_E_needed = sigma/(2*P*E_needed)
r_at_sigma_needed = sigma_needed/(2*P*E)
assert U_floor > U_allowed and U_rectangle > U_allowed
assert ratio_example*U_star > U_allowed
assert E_needed > breakdown
assert max(r_at_E_needed, r_at_sigma_needed) < cell

print("INPUTS (rough typical values, HfO2 film)")
print(f"thickness d = {d/nm:.1f} nm")
print(f"polarization P = {P*100:.1f} uC/cm2")
print(f"wall energy sigma = {sigma*1e3:.1f} mJ/m2")
print(f"field E = {E/MVcm:.2f} MV/cm")
print(f"temperature T = {T:.0f} K")
print(f"relative permittivity = {eps:.0f}")
print(f"wall half-width = {wall_half_width/nm:.2f} nm")
print(f"lattice cell edge = {cell/nm:.2f} nm")
print(f"breakdown field = {breakdown/MVcm:.1f} MV/cm")
print(f"screening length per electrode = {screening_length/nm:.2f} nm")
print(f"capacitor side = {side/nm:.0f} nm")
print(f"attempt frequency = {attempt:.1e} Hz")
print(f"pulse length = {pulse*1e6:.1f} us")
print("MAIN RESULTS")
print(f"critical radius r* = {r_star/nm:.3f} nm")
print(f"barrier U* = {U_star:.4e} J = {U_star/qe:.3f} eV")
print(f"thermal energy kB T = {kB*T/qe:.5f} eV")
print(f"U*/(kB T) = {U_star/(kB*T):.1f}")
print(f"activation field Ea = {Ea/MVcm:.1f} MV/cm")
for thick in (5*nm, 10*nm, 15*nm):
    print(f"Ea at d = {thick/nm:.0f} nm: "
          f"{activation_field(sigma, thick, T)/MVcm:.1f} MV/cm")
print("TESTS OF THE MODEL")
print(f"diffuse/sharp barrier, reduced field 0.04: {ratio_weak:.4f}")
print(f"diffuse/sharp barrier, reduced field 0.08: {ratio_double:.4f}")
print(f"rate test: wall energy = {wall_test*1e3:.1f} mJ/m2")
print(f"rate test: Ea = {Ea_test/MVcm:.3f} MV/cm")
print(f"rate test: apparent Ea = {slope/MVcm:.3f} MV/cm")
print(f"rate test: (apparent Ea - Ea)/E = {excess:.4f}")
print(f"switching-time slope / Ea = {time_fraction:.4f}")
print("SWITCHING WITHIN THE PULSE")
print(f"nucleation sites = {sites:.0f}")
print(f"ln(sites x attempts) = {log_trials:.2f}")
print(f"largest allowed barrier = {U_allowed/qe:.3f} eV")
print(f"log10(waiting time / s) = {log10_wait:.1f}")
print(f"field needed, straight sharp-wall column = {E_needed/MVcm:.2f} MV/cm")
print(f"r* at that field = {r_at_E_needed/nm:.3f} nm")
print(f"or wall energy needed, same column = {sigma_needed*1e3:.2f} mJ/m2")
print(f"r* at that wall energy = {r_at_sigma_needed/nm:.3f} nm")
print(f"or thickness needed = {d_needed/nm:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"reduced field of the example = {f_example:.4f}")
print(f"diffuse/sharp barrier, example = {ratio_example:.4f}")
print(f"second wall energy, rectangle = {sigma_2*1e3:.1f} mJ/m2")
print(f"rectangular-column barrier = {U_rectangle/qe:.3f} eV")
print(f"Ea at {T_hot:.0f} K = "
      f"{activation_field(sigma, d, T_hot)/MVcm:.1f} MV/cm")
print(f"film field, incomplete screening = {film_field/MVcm:.3f} MV/cm")
print(f"sharp-wall barrier formula, that field = {U_floor/qe:.3f} eV")
print(f"bulge: surface and field term = {surface_term:.3e} J/m3")
print(f"bulge: bound-charge term = {charge_term:.3e} J/m3")
print(f"column stable to bulging below d = {d_limit/nm:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values, HfO2 film)
thickness d = 10.0 nm
polarization P = 20.0 uC/cm2
wall energy sigma = 40.0 mJ/m2
field E = 1.00 MV/cm
temperature T = 300 K
relative permittivity = 30
wall half-width = 0.30 nm
lattice cell edge = 0.50 nm
breakdown field = 5.0 MV/cm
screening length per electrode = 0.05 nm
capacitor side = 100 nm
attempt frequency = 1.0e+13 Hz
pulse length = 1.0 us
MAIN RESULTS
critical radius r* = 1.000 nm
barrier U* = 1.2566e-18 J = 7.843 eV
thermal energy kB T = 0.02585 eV
U*/(kB T) = 303.4
activation field Ea = 303.4 MV/cm
Ea at d = 5 nm: 151.7 MV/cm
Ea at d = 10 nm: 303.4 MV/cm
Ea at d = 15 nm: 455.1 MV/cm
TESTS OF THE MODEL
diffuse/sharp barrier, reduced field 0.04: 0.9918
diffuse/sharp barrier, reduced field 0.08: 0.9672
rate test: wall energy = 8.0 mJ/m2
rate test: Ea = 12.136 MV/cm
rate test: apparent Ea = 13.636 MV/cm
rate test: (apparent Ea - Ea)/E = 1.5003
switching-time slope / Ea = 0.3333
SWITCHING WITHIN THE PULSE
nucleation sites = 40000
ln(sites x attempts) = 26.71
largest allowed barrier = 0.691 eV
log10(waiting time / s) = 114.2
field needed, straight sharp-wall column = 11.36 MV/cm
r* at that field = 0.088 nm
or wall energy needed, same column = 11.87 mJ/m2
r* at that wall energy = 0.297 nm
or thickness needed = 0.881 nm
NEGLECTED EFFECTS
reduced field of the example = 0.1000
diffuse/sharp barrier, example = 0.9481
second wall energy, rectangle = 20.0 mJ/m2
rectangular-column barrier = 4.993 eV
Ea at 358 K = 254.2 MV/cm
film field, incomplete screening = 2.507 MV/cm
sharp-wall barrier formula, that field = 3.129 eV
bulge: surface and field term = -3.605e+07 J/m3
bulge: bound-charge term = 8.105e+07 J/m3
column stable to bulging below d = 16.80 nm
all assertions hold
```
